# Peak lateral field at the drain of a p-channel MOSFET: where do the cosh and the length $l$ come from?

I am estimating the field that heats holes near the drain of a silicon pMOSFET in saturation. The formula I have is

$$E_m=\sqrt{\left(\frac{V_d-V_{dsat}}{l}\right)^2+E_{sat}^2},\qquad l=\sqrt{\frac{\varepsilon_s}{\varepsilon_{ox}}\,t_{ox}x_j}.$$

My model device has an oxide thickness of 10 nm, a junction depth of 150 nm and a drain bias of magnitude 5 V. I assume a saturation voltage of magnitude 2 V, a hole saturation field of 10⁵ V/cm and a relative oxide permittivity of 3.9.

How does a two-dimensional problem collapse to one length $l$? Which signs change in a p-channel device, where gate and drain are negative? And is there a second way to reach the formula, so that I can check the first?

---

## Answer

The collapse comes from adding up the charge and the flux over the depth $x_j$. What remains is one equation along the channel, with $l$ as its only length. With bias magnitudes and the sign convention below, the p-channel formula has the form you quote. One route to it uses Gauss's law, and a second uses an energy functional.

### Conventions and common premises

Let $y$ run along the channel from source to drain, with $y=0$ at the point where the lateral field reaches $E_{sat}$. The velocity-saturated region is $0\le y\le\Delta L$, and it ends at the drain. Let $x$ run from the oxide interface down into the silicon. All permittivities in formulas are absolute, and $C_{ox}=\varepsilon_{ox}/t_{ox}$ is the oxide capacitance per area.

In a p-channel device the electrostatic potential $\phi$ falls from source to drain. I therefore define $V(y)$ as the drop of the surface potential from the source end of the channel to $y$:

$$V(y)=\phi_{\text{source end}}-\phi_{\text{surface}}(y).$$

$V$ is positive and grows towards the drain. The lateral field is

$$E(y)=-\frac{\partial\phi}{\partial y}=\frac{dV}{dy}>0,$$

so it points towards the drain and drives holes that way. The symbols $V_d$ and $V_{dsat}$ are magnitudes, with $V(0)=V_{dsat}$ and $V(\Delta L)=V_d$. I abbreviate

$$u(y)=V(y)-V_{dsat},\qquad U=V_d-V_{dsat}>0.$$

Let $G$ be the drop from the surface potential at the source end to the electrostatic potential of the gate. It does not depend on $y$. The voltage across the oxide, counted from the silicon to the gate, is then $G-V(y)$.

The charge in the layer $0<x<x_j$ consists of mobile holes and ionised donors, both positive. Call the total per area $Q_s$. Three premises make it constant along the saturated region:

1. The current is steady, stays within the layer and gains nothing from carrier generation.
2. Every hole moves at the same speed $v_{sat}$ once $E\ge E_{sat}$. The mobile charge per area is then $I/(Wv_{sat})$ for current $I$ and channel width $W$, and this does not depend on $y$.
3. The donor density does not vary with $y$.

A fourth premise fixes the size of $Q_s$. At $y=0$ the vertical flux alone balances the charge, as in the gradual-channel approximation. If no flux leaves through the bottom of the layer, this reads

$$Q_s=C_{ox}(G-V_{dsat}).$$

### Route 1: Gauss's law on a box

Take a box that reaches from $0$ to $y$ along the channel and from just above the interface down to $x_j$. Per unit width, the outward flux of the displacement field has four parts.

- **Drain-side face:** $+\varepsilon_s x_jE(y)$, if the depth average of the lateral field equals its surface value.
- **Source-side face:** $-\varepsilon_s x_jE_{sat}$.
- **Top face:** the field in the oxide, counted towards the gate, is $(G-V)/t_{ox}$. The outward flux is $C_{ox}\int_0^y(G-V)\,dy'$.
- **Bottom face:** $D_b\,y$, if the downward displacement $D_b$ at $x_j$ is the same at every $y$.

The enclosed charge is $Q_s\,y$. Gauss's law gives

$$\varepsilon_sx_j\,[E(y)-E_{sat}]+C_{ox}\int_0^y(G-V)\,dy'+D_b\,y=Q_s\,y.$$

With the bottom flux included, the balance at the saturation point is $Q_s=C_{ox}(G-V_{dsat})+D_b$. Inserting it removes $G$, $D_b$ and $Q_s$ together:

$$\varepsilon_sx_j\,[E(y)-E_{sat}]=C_{ox}\int_0^y u(y')\,dy'.$$

This equation shows why the field rises. Towards the drain the silicon surface gets closer to the gate potential or passes beyond it, so less flux leaves through the oxide. The charge per area stays the same, so the missing vertical flux must leave through the drain-side face.

Differentiate with respect to $y$ and use $E=du/dy$:

$$\frac{d^2u}{dy^2}=\frac{C_{ox}}{\varepsilon_sx_j}\,u=\frac{u}{l^2},\qquad l^2=\frac{\varepsilon_s}{\varepsilon_{ox}}\,t_{ox}x_j.$$

The general solution is $u=A\cosh(y/l)+B\sinh(y/l)$. The condition $u(0)=0$ gives $A=0$. The condition $u'(0)=E_{sat}$ gives $B=lE_{sat}$. Therefore

$$u(y)=lE_{sat}\sinh\frac yl,\qquad E(y)=E_{sat}\cosh\frac yl.$$

The field increases with $y$ throughout the region, so its peak lies at the drain end, $y=\Delta L$. There $u=U$, which means

$$\sinh\frac{\Delta L}{l}=\frac{U}{lE_{sat}},\qquad \Delta L=l\,\operatorname{arsinh}\frac{U}{lE_{sat}}.$$

With $\cosh^2=1+\sinh^2$ the peak field becomes

$$E_m=E_{sat}\sqrt{1+\left(\frac{U}{lE_{sat}}\right)^2}=\sqrt{\left(\frac{V_d-V_{dsat}}{l}\right)^2+E_{sat}^2}.$$

### Route 2: an energy functional and its first integral

This route does not draw a box, and it finds the peak field before it knows the profile.

For a fixed charge density $\rho$, consider the functional

$$J[\phi]=\int\left(\frac{\varepsilon}{2}|\nabla\phi|^2-\rho\phi\right)d^3r.$$

Vary $\phi$ by $\delta\phi$ and integrate by parts:

$$\delta J=-\int\left[\nabla\cdot(\varepsilon\nabla\phi)+\rho\right]\delta\phi\,d^3r+\oint\varepsilon\,\frac{\partial\phi}{\partial n}\,\delta\phi\,dA.$$

On boundaries where the potential is prescribed, $\delta\phi=0$. So $J$ is stationary when Poisson's equation holds inside and no flux crosses the remaining boundary, here the bottom of the layer.

Now restrict the potential to a simple family:

- In the silicon layer, $\phi$ equals the surface potential at all depths, so it is a constant minus $V(y)$.
- In the oxide, $\phi$ is linear in $x$ between the surface and the gate.

The silicon contributes $\tfrac12\varepsilon_sx_jV'^2$ per area. The vertical field in the oxide contributes $\tfrac12C_{ox}(G-V)^2$. The lateral field in the oxide is dropped for now. The charge term $-\rho\phi$ becomes $+Q_sV$ plus a constant, because $\phi$ falls as $V$ rises. Thus

$$\frac{J}{W}=\int_0^{\Delta L}\left[\frac{\varepsilon_sx_j}{2}V'^2+\frac{C_{ox}}{2}(G-V)^2+Q_sV\right]dy+\text{const}.$$

Insert $Q_s=C_{ox}(G-V_{dsat})$ and complete the square:

$$\frac{C_{ox}}{2}(G-V)^2+C_{ox}(G-V_{dsat})V=\frac{C_{ox}}{2}u^2+\frac{C_{ox}}{2}\left(G^2-V_{dsat}^2\right).$$

The last term does not depend on the profile. For a given $\Delta L$ the quantity to make stationary is

$$K[u]=\int_0^{\Delta L}F\,dy,\qquad F=\frac{\varepsilon_sx_j}{2}u'^2+\frac{C_{ox}}{2}u^2,$$

with $u(0)=0$ and $u(\Delta L)=U$.

The integrand $F$ contains $u$ and $u'$ but not $y$ itself. The Beltrami identity then states that $F-u'\,\partial F/\partial u'$ is constant along a stationary profile. Here

$$F-u'\frac{\partial F}{\partial u'}=\frac{C_{ox}}{2}u^2-\frac{\varepsilon_sx_j}{2}u'^2.$$

Multiply by $-2/(\varepsilon_sx_j)$, which turns the ratio $C_{ox}/(\varepsilon_sx_j)$ into $1/l^2$:

$$E^2-\frac{u^2}{l^2}=\text{const}.$$

At $y=0$ we have $u=0$ and $E=E_{sat}$, so the constant is $E_{sat}^2$. At the drain end $u=U$, and the peak field follows at once:

$$E_m^2=E_{sat}^2+\frac{U^2}{l^2}.$$

The length of the region comes from a single integration. Since $E^2\ge E_{sat}^2>0$, the slope $u'$ never changes sign, and $dy=du/E$:

$$\Delta L=\int_0^U\frac{du}{\sqrt{E_{sat}^2+u^2/l^2}}=l\,\operatorname{arsinh}\frac{U}{lE_{sat}}.$$

Both results agree with Route 1. Stopping the integral at an intermediate $u$ gives $y=l\operatorname{arsinh}[u/(lE_{sat})]$, which is the sinh profile again.

The stationary profile is a minimum of $K$. A change $\eta(y)$ that vanishes at both ends alters $K$ by $\tfrac12\int(\varepsilon_sx_j\eta'^2+C_{ox}\eta^2)\,dy$, which is positive unless $\eta=0$. You can test this with a straight line $u=Uy/\Delta L$. Its value of $K$, divided by the minimum, is

$$\frac{K_{line}}{K_{min}}=\frac{1}{E_m}\left(\frac{U}{\Delta L}+\frac{U\,\Delta L}{3l^2}\right),$$

where $K_{min}=\tfrac12\varepsilon_sx_jUE_m$ follows from an integration by parts. For your model the ratio is 1.16.

### What each route assumes

**Both routes** use the constant $Q_s$ with the premises listed above, a depth $x_j$ that does not vary with $y$, and the end values $E(0)=E_{sat}$, $V(0)=V_{dsat}$ and $V(\Delta L)=V_d$. They take $V_{dsat}$ and $E_{sat}$ as inputs.

Both also use the charge balance at $y=0$, which is the same as $E'(0)=0$. Suppose instead that the slope there is $g$. Then $u''=u/l^2+g$. Multiplying by $2u'$ and integrating gives

$$E_m^2=E_{sat}^2+\frac{U^2}{l^2}+2gU.$$

A positive slope at the saturation point therefore raises the peak, and $g=0$ returns the formula.

**Route 1** assumes that

- the depth average of the lateral field equals the surface value;
- the flux through the bottom is the same at every $y$;
- the oxide field at the interface is the oxide voltage divided by $t_{ox}$.

The first item concerns the average. If the lateral field were equal at each depth separately, $\nabla\times\mathbf E=0$ would make the vertical field in the silicon independent of $y$.

**Route 2** assumes that

- the potential belongs to the chosen family, with no variation over the depth of the layer;
- no flux crosses the bottom of the layer;
- the lateral field in the oxide stores no energy.

Because $\delta\phi$ is then the same at all depths of the layer, the first item enforces Poisson's equation summed over each column and not point by point.

The second item can be relaxed. A prescribed downward displacement $D_b$ that is the same at every $y$ adds $-D_bV$ to the integrand, which replaces $Q_s$ by $Q_s-D_b$. The charge balance at $y=0$ changes in the same way, so $K$ is unaltered.

The third item can be relaxed too. At a fraction $z$ of the way from the gate to the silicon, the lateral field in the oxide is $zE$. Its energy per area is

$$\frac{\varepsilon_{ox}}{2}E^2\,t_{ox}\int_0^1z^2\,dz=\frac{\varepsilon_{ox}t_{ox}}{6}E^2.$$

This adds $\varepsilon_{ox}t_{ox}/3$ to the coefficient $\varepsilon_sx_j$, so that

$$l^2\;\rightarrow\;\frac{\varepsilon_s}{\varepsilon_{ox}}t_{ox}x_j+\frac{t_{ox}^2}{3}.$$

For your model, $l$ grows by 0.37 percent and the peak field falls by 0.35 percent.

### Numbers for your model

For silicon I use a static dielectric constant of 11.7 (compiled value, Ioffe Institute, 300 K). With your assumed parameters the formulas give

- $l=$ 67.1 nm,
- $U/l=$ 4.47 × 10⁵ V/cm,
- $E_m=$ 4.58 × 10⁵ V/cm,
- $\Delta L=$ 148 nm.

These are results of the model. The profile at five points of the saturated region is as follows.

| $y/\Delta L$ | $y$ (nm) | $V-V_{dsat}$ (V) | $E$ (V/cm) |
|---|---|---|---|
| 0 | 0 | 0 | 10⁵ |
| 1/4 | 37.0 | 0.388 | 1.16 × 10⁵ |
| 1/2 | 73.9 | 0.898 | 1.67 × 10⁵ |
| 3/4 | 111 | 1.69 | 2.71 × 10⁵ |
| 1 | 148 | 3.00 | 4.58 × 10⁵ |

The last quarter of the length carries 43.8 percent of the voltage $U$.

**The short form.** Dropping $E_{sat}$ under the root gives $E_m\approx U/l$. Since $\sqrt{1+z}\le1+z/2$ for $z\ge0$, the full formula exceeds the short one by at most the fraction $l^2E_{sat}^2/(2U^2)$. Here this bound is 2.50 percent, and the actual excess is 2.47 percent.

For $U\gg lE_{sat}$ the length tends to $l\ln[2U/(lE_{sat})]$. For $U\ll lE_{sat}$ it tends to $U/E_{sat}$, and the peak field tends to $E_{sat}$.

**An uncertain saturation field.** Keep $V_{dsat}$ fixed and change $E_{sat}$ by a factor of two either way.

| $E_{sat}$ (V/cm) | $E_m$ (V/cm) | $\Delta L$ (nm) |
|---|---|---|
| 5.00 × 10⁴ | 4.50 × 10⁵ | 194 |
| 10⁵ | 4.58 × 10⁵ | 148 |
| 2.00 × 10⁵ | 4.90 × 10⁵ | 104 |

A larger $E_{sat}$ raises the peak and shortens the region. In the model the length reacts more strongly than the peak field.

**The drain bias.** At fixed $V_{dsat}$ and $E_{sat}$,

$$\frac{\partial E_m}{\partial V_d}=\frac{U}{l^2E_m}=\frac1l\tanh\frac{\Delta L}{l}.$$

One more volt on the drain thus raises the peak at an initial rate of 1.45 × 10⁵ V/cm per volt.

**Hole heating.** The band gap of silicon is 1.12 eV (compiled value, Wing 2021, 300 K). A hole that reaches the drain end without losing energy gains this amount over the last stretch $d$, where

$$d=\Delta L-l\operatorname{arsinh}\frac{U-E_g/q}{lE_{sat}}.$$

In the model $d$ is 30.1 nm. The estimate $E_g/(qE_m)$ gives 24.4 nm. It is shorter because it applies the peak field to the whole stretch, while the field reaches $E_m$ at the end of it.